# Exciton binding energy with a fourfold degenerate valence edge

I want the binding energy of the lowest exciton in a zinc-blende semiconductor whose valence edge is the $J=3/2$ quartet. The plan is to reduce the pair at rest to an acceptor-like problem, then treat the anisotropic, d-like part of the kinetic energy to second order.

## Premises and conventions

- The conduction band is simple and isotropic with mass $m_e$; $m_0$ is the free-electron mass.
- The hole is described by the Luttinger Hamiltonian of the $J=3/2$ quartet. Coupling to the split-off band, terms linear in $k$ and electron-hole exchange are left out.
- The Coulomb attraction is screened by a constant $\varepsilon$.
- Hole energy is counted positive going down from the valence edge, pair energy is counted from the band gap, and the binding energy $E_b$ is positive for a bound pair.
- $\{A,B\}=(AB+BA)/2$, and $J_i$ are the dimensionless $4\times4$ spin-3/2 matrices.

The hole Hamiltonian is

$$H_h(\mathbf k)=\frac{\hbar^2}{2m_0}\left[\gamma_1k^2+T(\mathbf k)\right],$$

$$T(\mathbf k)=-2\gamma_2\sum_i\left(J_i^2-\tfrac54\right)k_i^2-4\gamma_3\sum_{i<j}\{J_i,J_j\}k_ik_j .$$

I write $T(\mathbf k)=\sum_{ij}T_{ij}k_ik_j$ with $T_{ij}=T_{ji}$. Since $\sum_iJ_i^2=15/4$, the tensor is traceless: $\sum_iT_{ii}=0$. This is why I call $T$ d-like.

## Reduction at $K=0$

For zero total wavevector the envelope depends on $\mathbf r=\mathbf r_e-\mathbf r_h$ alone. Then $\mathbf k_e=-i\nabla_r\equiv\mathbf k$ and $\mathbf k_h=-\mathbf k$. The hole Hamiltonian is even in its wavevector, so the two kinetic energies add at the same $\mathbf k$:

$$H=\frac{\hbar^2}{2m_0}\left[\gamma_1'k^2+T(\mathbf k)\right]-\frac{e^2}{4\pi\varepsilon_0\varepsilon r},\qquad \gamma_1'=\gamma_1+\frac{m_0}{m_e}.$$

This is the acceptor Hamiltonian with $\gamma_1\to\gamma_1'$; $\gamma_2$ and $\gamma_3$ are unchanged, because the electron contributes nothing d-like.

With $a_B$ the Bohr radius and $R_y=\hbar^2/(2m_0a_B^2)$, equal to 13.606 eV, I take the units

$$a^*=\gamma_1'\varepsilon a_B,\qquad R_0=\frac{\hbar^2\gamma_1'}{2m_0a^{*2}}=\frac{R_y}{\gamma_1'\varepsilon^2}.$$

The Coulomb energy at distance $a^*$ is $2R_ya_B/(\varepsilon a^*)=2R_0$. In these units

$$h=h_0+V,\qquad h_0=k^2-\frac2r,\qquad V=\frac{T(\mathbf k)}{\gamma_1'} .$$

The ground state of $h_0$ is $\varphi=\pi^{-1/2}e^{-r}$ with energy $-1$. It carries four hole spin states $\chi$, and the electron spin doubles the count as a spectator.

## The spin algebra

I need $T^2$ for a unit vector $\mathbf n$. Define

$$\Gamma_1=\tfrac{2}{\sqrt3}\{J_y,J_z\},\quad \Gamma_2=\tfrac{2}{\sqrt3}\{J_z,J_x\},\quad \Gamma_3=\tfrac{2}{\sqrt3}\{J_x,J_y\},$$

$$\Gamma_4=\tfrac{1}{\sqrt3}(J_x^2-J_y^2),\quad \Gamma_5=J_z^2-\tfrac54 .$$

Multiplying out the spin-3/2 matrices gives $\Gamma_a\Gamma_b+\Gamma_b\Gamma_a=2\delta_{ab}$. In terms of these, $T(\mathbf n)=-2\sum_ad_a\Gamma_a$ with

$$d_1=\sqrt3\gamma_3n_yn_z,\quad d_2=\sqrt3\gamma_3n_zn_x,\quad d_3=\sqrt3\gamma_3n_xn_y,$$

$$d_4=\tfrac{\sqrt3}{2}\gamma_2(n_x^2-n_y^2),\quad d_5=\tfrac12\gamma_2(3n_z^2-1).$$

The cross terms cancel in the square. With $q=n_x^2n_y^2+n_y^2n_z^2+n_z^2n_x^2$,

$$T(\mathbf n)^2=4\sum_ad_a^2=4\left[\gamma_2^2(1-3q)+3\gamma_3^2q\right],$$

times the unit matrix. Because $0\le3q\le1$, the eigenvalues of $T(\mathbf n)$ do not exceed $2\max(|\gamma_2|,|\gamma_3|)$ in magnitude. I therefore also require $\gamma_1'>2\max(|\gamma_2|,|\gamma_3|)$. The kinetic energy is then positive for every $\mathbf k\neq0$, the pair continuum starts at the gap, and $E_b$ is minus the lowest eigenvalue of $H$.

For the angular average I use $\langle n_i^4\rangle=1/5$ and $\langle n_i^2n_j^2\rangle=1/15$ for $i\ne j$. So $\langle q\rangle=1/5$ and

$$\langle T^2\rangle=\frac{8\gamma_2^2+12\gamma_3^2}{5}.$$

## Perturbation theory

With $k_ik_j=-\partial_i\partial_j$ and

$$\partial_i\partial_j\varphi=\delta_{ij}\frac{\varphi'}{r}+n_in_j\left(\varphi''-\frac{\varphi'}{r}\right),\qquad \mathbf n=\mathbf r/r,$$

the $\delta_{ij}$ part drops out by tracelessness. What remains is

$$V\varphi\chi=-\frac{1}{\gamma_1'}\,\pi^{-1/2}e^{-r}\left(1+\frac1r\right)T(\mathbf n)\chi .$$

Every matrix element of $T(\mathbf n)$ is a combination of $l=2$ harmonics. Its angular integral vanishes, so there is no first-order shift, and $V\varphi\chi$ is orthogonal to all the degenerate ground states.

The second-order operator in the ground manifold is $-PV(h_0+1)^{-1}VP$, where $P$ projects on that manifold. The inverse acts on the $l=2$ space, where $h_0+1$ becomes

$$L=-\frac{d^2}{dr^2}-\frac2r\frac{d}{dr}+\frac6{r^2}-\frac2r+1 .$$

The lowest $l=2$ level of $h_0$ is $-1/9$, so $L$ is positive and invertible. $L$ does not touch the angular and spin factor $T(\mathbf n)\chi$. The solid-angle integral gives $4\pi\langle T^2\rangle$, and its $4\pi$ combines with the $1/\pi$ from $\varphi^2$ to give 4. I absorb this into

$$g(r)=2e^{-r}\left(1+\frac1r\right),\qquad S=\int_0^\infty r^2\,g\,L^{-1}g\,dr .$$

The shift is a multiple of the unit matrix, so the degeneracy is not lifted at this order:

$$\Delta E=-R_0\,\frac{\langle T^2\rangle}{\gamma_1'^2}\,S .$$

## The radial sum, bound and continuum states together

Rather than summing over d levels and integrating over the d continuum, I expand in

$$y_k=r^2e^{-r}L_k^{(5)}(2r),\qquad k=0,1,2,\dots$$

Put $y=r^2e^{-r}v(r)$ into $L$:

$$Ly=r^2e^{-r}\left[-v''+\left(2-\frac6r\right)v'+\frac4rv\right].$$

For $v=L_k^{(5)}(x)$ with $x=2r$, the Laguerre equation $xv_{xx}+(6-x)v_x+kv=0$ turns this into

$$Ly_k=\frac{2(k+2)}{r}\,y_k .$$

The $y_k$ are complete and orthogonal with weight $r$:

$$\int_0^\infty r\,y_ky_{k'}\,dr=\delta_{kk'}N_k,\qquad N_k=\frac{(k+5)!}{64\,k!}.$$

The function $rg$ is square integrable with this weight, so it can be expanded. Write $L^{-1}g=\sum_kc_ky_k$, apply $L$ and project with $r^2y_k$. This gives $2(k+2)N_kc_k=b_k$, where $b_k=\int_0^\infty r^2y_kg\,dr$, and so

$$S=\sum_{k=0}^\infty\frac{b_k^2}{2(k+2)N_k}.$$

For $b_k$ I use the generating function $\sum_kt^kL_k^{(5)}(x)=(1-t)^{-6}e^{-xt/(1-t)}$. Multiplying by $x^se^{-x}$ and integrating gives $s!\,(1-t)^{s-5}$. The coefficient of $t^k$ is 24 for $s=4$ and $6(k+1)$ for $s=3$. Hence

$$b_k=2\left[\frac{24}{32}+\frac{6(k+1)}{16}\right]=\frac34(k+3).$$

With $n=k+3$,

$$S=18\sum_{n=3}^\infty\frac{n}{(n-1)^2(n-2)(n+1)(n+2)} .$$

The partial fractions of the summand are

$$\frac{1}{6(n-2)}-\frac{7}{36(n-1)}-\frac{1}{6(n-1)^2}+\frac{1}{12(n+1)}-\frac{1}{18(n+2)} .$$

The coefficients of the four simple poles add to zero, so their harmonic sums cancel up to the missing first terms, which leave

$$\frac7{36}-\frac1{12}\cdot\frac{11}{6}+\frac1{18}\cdot\frac{25}{12}=\frac{17}{108}.$$

The double pole gives $-\frac16\left(\frac{\pi^2}{6}-1\right)$. Together,

$$S=18\left(\frac{35}{108}-\frac{\pi^2}{36}\right)=\frac{35}{6}-\frac{\pi^2}{2},$$

which is 0.8985.

I check this by a route without the expansion. Since $L$ is positive, any trial function $f$ obeys

$$S\ge2\int_0^\infty r^2fg\,dr-\int_0^\infty r^2fLf\,dr .$$

For $f=c\,re^{-r}$ the right side is $\frac52c-\frac74c^2$, whose maximum is $25/28$, or 0.8929. The value of $S$ lies above this bound, as it must.

## Result

With $E_b=R_0-\Delta E$,

$$E_b=R_0\left[1+\frac S5\,\frac{8\gamma_2^2+12\gamma_3^2}{\gamma_1'^2}\right],\qquad R_0=\frac{R_y}{\gamma_1'\varepsilon^2},$$

to second order in $\gamma_2/\gamma_1'$ and $\gamma_3/\gamma_1'$. The coefficient $S/5$ is 0.180.

To see the spherical limit, define

$$\mu=\frac{6\gamma_3+4\gamma_2}{5\gamma_1'},\qquad \delta=\frac{\gamma_3-\gamma_2}{\gamma_1'} .$$

Expanding the squares gives

$$\frac{8\gamma_2^2+12\gamma_3^2}{5\gamma_1'^2}=\mu^2+\frac{24}{25}\delta^2,\qquad E_b=R_0\left[1+S\left(\mu^2+\frac{24}{25}\delta^2\right)\right].$$

For $\gamma_2=\gamma_3$ this is $E_b=R_0(1+S\mu^2)$, with $\mu$ containing $\gamma_1'$, not $\gamma_1$. At fixed $\mu$, cubic warping of either sign increases the binding at this order.

## Numerical illustration: a CdTe model

I take the static dielectric constant of zinc-blende CdTe, $\varepsilon=$ 10.2 at 300 K (compiled value, Rakita 2019). The band parameters are assumed: $\gamma_1=$ 5, $\gamma_2=$ 1.6, $\gamma_3=$ 2.2 and $m_e/m_0=$ 0.1. The energies below therefore belong to this model.

1. $\gamma_1'=$ 15.0, which exceeds $2\gamma_3=$ 4.40, so the kinetic energy is positive as required.
2. The length and energy units are $a^*=$ 8.10 nm and $R_0=$ 8.72 meV.
3. The d-like term raises the binding by the fraction 0.0627, that is by 0.547 meV.
4. The binding energy is $E_b=$ **9.27 meV**.

In the second form of the result, $\mu=$ 0.261 and $\delta=$ 0.0400. The spherical part $S\mu^2$ is 0.0614 and the warping part $\frac{24}{25}S\delta^2$ is 0.00138; they add up to the fraction in step 3.